# A Constant in the Exchange Kernel and Time-Dependent Hartree-Fock Excitations: a numerical check

```python
"""
Result under test: replacing the exchange kernel v_x by v_x + C, both in the
Fock operator and in the response, leaves all time-dependent Hartree-Fock (TDHF)
excitation energies unchanged. Occupied levels move by -C, empty ones by 0,
and the direct electron-hole attraction (ii|aa)_x grows by C.
Symbols: P = one-spin density matrix, S = overlap, J4 and K4 = two-electron
integrals (pq|rs) of the Hartree and exchange kernels, A and B = response
matrices, xi = Madelung constant of a cubic cell of side L. The periodic kernel
without its zero-wavevector term is 1/r - xi + 2 pi r^2/(3 L^3) + ...
Internal units are atomic; printed units are eV and nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, erfc, expit
from pyscf import gto, scf, ao2mo

EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
BOND_NM = 0.156


def ewald_smooth_part(r, eta):
    """Periodic Coulomb potential minus 1/r in a unit cube, zero cell average."""
    r = np.asarray(r, float)
    k = np.arange(-6, 7)
    n = np.array(np.meshgrid(k, k, k)).reshape(3, -1).T
    n = n[np.any(n != 0, axis=1)]
    dist = np.linalg.norm(n + r, axis=1)
    total = np.sum(erfc(eta * dist) / dist)
    g = 2 * np.pi * n
    g2 = np.sum(g * g, axis=1)
    total += 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2 * np.cos(g @ r))
    total -= np.pi / eta**2
    d = np.linalg.norm(r)
    total -= erf(eta * d) / d if d > 0 else 2 * eta / np.sqrt(np.pi)
    return total


def build_molecule(basis):
    mol = gto.M(atom=[["Li", (0, 0, 0)], ["F", (0, 0, BOND_NM / BOHR_NM)]],
                unit="Bohr", basis=basis, verbose=0)
    n = mol.nao_nr()
    mf = scf.RHF(mol)
    return dict(mol=mol, mf=mf, S=mol.intor("int1e_ovlp"), h=mf.get_hcore(),
                X=mol.intor("int1e_r"), R2=mol.intor("int1e_r2"),
                eri=ao2mo.restore(1, mol.intor("int2e", aosym="s8"), n),
                guess=np.asarray(mf.get_init_guess(key="minao")) / 2,
                nocc=mol.nelectron // 2)


def kernel_integrals(m, const, quad=0.0):
    """Integrals of 1/r12 + const + quad*r12^2."""
    S, R2, X = m["S"], m["R2"], m["X"]
    out = m["eri"] + const * np.multiply.outer(S, S)
    if quad:
        out += quad * (np.multiply.outer(R2, S) + np.multiply.outer(S, R2))
        for x in X:
            out -= 2 * quad * np.multiply.outer(x, x)
    return out


def periodic_core(m, const, quad):
    """One-electron part when the nuclei act through the same periodic kernel."""
    h = m["h"].copy()
    for Z, R in zip(m["mol"].atom_charges(), m["mol"].atom_coords()):
        h -= Z * (const * m["S"] + quad * (m["R2"] + (R @ R) * m["S"]
                  - 2 * np.einsum("x,xpq->pq", R, m["X"])))
    return h


def hartree_fock(m, h, J4, K4):
    """Self-consistent field from the atomic guess, with error-vector mixing."""
    S, nocc = m["S"], m["nocc"]
    n = len(S)
    Jm = J4.reshape(n * n, n * n)
    Km = K4.transpose(0, 3, 1, 2).reshape(n * n, n * n)
    s, U = np.linalg.eigh(S)
    X = U / np.sqrt(s)
    P, focks, errors = m["guess"], [], []
    for _ in range(150):
        p = P.ravel()
        F = h + (2 * (Jm @ p) - Km @ p).reshape(n, n)
        F = (F + F.T) / 2
        e = X.T @ (F @ P @ S - S @ P @ F) @ X
        if np.abs(e).max() < 1e-8:
            eps, C = eigh(F, S)
            return np.sum(P * (h + F)), eps, C
        focks, errors = (focks + [F])[-8:], (errors + [e.ravel()])[-8:]
        E = np.array(errors)
        w = 1 / np.linalg.norm(E, axis=1)
        O = (E * w[:, None]) @ (E * w[:, None]).T
        c = w * np.linalg.lstsq(O, w, rcond=1e-12)[0]
        c /= c.sum()
        C = eigh(sum(ci * Fi for ci, Fi in zip(c, focks)), S)[1]
        P = C[:, :nocc] @ C[:, :nocc].T
    raise RuntimeError("self-consistency not reached")


def tdhf(A, B):
    L = np.linalg.cholesky(A - B)
    return np.sqrt(np.linalg.eigvalsh(L.T @ (A + B) @ L))


def excitations(eps, C, J4, K4, nocc):
    """Singlet, triplet and singlet Tamm-Dancoff energies from A and B."""
    o, v = C[:, :nocc], C[:, nocc:]
    tr = lambda s, T, *c: np.einsum(s, T, *c, optimize=True)
    iajb = tr("pqrs,pi,qa,rj,sb->iajb", J4, o, v, o, v)
    ijab = tr("pqrs,pi,qj,ra,sb->iajb", K4, o, o, v, v)
    ibja = tr("pqrs,pi,qb,rj,sa->iajb", K4, o, v, o, v)
    d = nocc * v.shape[1]
    iajb, ijab, ibja = (t.reshape(d, d) for t in (iajb, ijab, ibja))
    gaps = np.diag((eps[None, nocc:] - eps[:nocc, None]).ravel())
    A, B = gaps + 2 * iajb - ijab, 2 * iajb - ibja
    return tdhf(A, B), tdhf(gaps - ijab, -ibja), np.linalg.eigvalsh(A)


def frontier(eps, C, K4, nocc):
    i, a = C[:, nocc - 1], C[:, nocc]
    att = np.einsum("pqrs,p,q,r,s->", K4, i, i, a, a, optimize=True)
    return np.array([eps[nocc - 1], eps[nocc], eps[nocc] - eps[nocc - 1], att]) * EV


def motion_frequencies(m, C, J4, K4):
    """Positive frequencies of i dP/dt = [F[P],P], linearised numerically."""
    tr = lambda T: np.einsum("pqrs,pi,qj,rk,sl->ijkl", T, C, C, C, C, optimize=True)
    h, J, K, n, no = C.T @ m["h"] @ C, tr(J4), tr(K4), C.shape[1], m["nocc"]

    def rate(P):
        F = h + 2 * np.einsum("pqrs,sr->pq", J, P) - np.einsum("prsq,rs->pq", K, P)
        return F @ P - P @ F

    P0 = np.diag((np.arange(n) < no).astype(float))
    pairs = [(a, i) for a in range(no, n) for i in range(no)]
    pairs += [(i, a) for a, i in pairs]
    cols = []
    for p, q in pairs:
        D = np.zeros((n, n))
        D[p, q] = 1.0   # rate is quadratic in P: the central difference is exact
        R = (rate(P0 + D) - rate(P0 - D)) / 2
        cols.append([R[x, y] for x, y in pairs])
    w = np.linalg.eigvals(np.array(cols).T)
    assert np.abs(w.imag).max() < 1e-6
    return np.sort(w.real[w.real > 0])


# Madelung constant and the short-distance form of the periodic kernel
madelung = -ewald_smooth_part([0, 0, 0], 2.0)
assert abs(madelung + ewald_smooth_part([0, 0, 0], 2.6)) < 1e-10
L_main = 2.0
xi = madelung * BOHR_NM / L_main
r_test = 0.3
exact_rest = ewald_smooth_part([r_test / L_main, 0, 0], 2.0) + madelung
quad_rest = 2 * np.pi / 3 * (r_test / L_main)**2
assert abs(exact_rest - quad_rest) < 0.1 * quad_rest
to_mev = 1000 * EV * BOHR_NM / L_main

# Response formula against the equation of motion, with the constant present
small = build_molecule("sto-3g")
K_small = kernel_integrals(small, -xi)
_, eps_s, C_s = hartree_fock(small, small["h"], small["eri"], K_small)
w_formula = excitations(eps_s, C_s, small["eri"], K_small, small["nocc"])[0]
w_motion = motion_frequencies(small, C_s, small["eri"], K_small)
assert len(w_formula) == len(w_motion)
motion_error = np.abs(w_formula - w_motion).max() * EV
assert motion_error < 1e-5

# LiF molecule: plain kernel, then exchange kernel with the constant -xi
li = gto.basis.load("def2-tzvp", "Li")
fl = gto.basis.load("def2-tzvp", "F") + [[0, [0.1, 1.0]], [1, [0.1, 1.0]]]
m = build_molecule({"Li": li, "F": fl})
nocc, eri = m["nocc"], m["eri"]
E0, eps0, C0 = hartree_fock(m, m["h"], eri, eri)
m["mf"].conv_tol = 1e-11
assert abs(E0 + m["mol"].energy_nuc() - m["mf"].kernel()) < 1e-7
K_const = kernel_integrals(m, -xi)
E1, eps1, C1 = hartree_fock(m, m["h"], eri, K_const)
s0, t0, tda0 = excitations(eps0, C0, eri, eri, nocc)
s1, t1, tda1 = excitations(eps1, C1, eri, K_const, nocc)
f0, f1 = frontier(eps0, C0, eri, nocc), frontier(eps1, C1, K_const, nocc)
assert np.abs(eps1[:nocc] - eps0[:nocc] - xi).max() < 1e-6
assert np.abs(eps1[nocc:] - eps0[nocc:]).max() < 1e-6
assert abs(f1[3] - f0[3] + xi * EV) < 1e-4
assert abs(E1 - E0 - xi * nocc) < 1e-7
max_change = max(np.abs(x - y).max() for x, y in ((s0, s1), (t0, t1), (tda0, tda1))) * EV
assert max_change < 1e-4
P0, P1 = (C[:, :nocc] @ C[:, :nocc].T for C in (C0, C1))
assert np.abs(P0 - P1).max() < 1e-5

# Constant treated in one place only
s_gap, _, tda_gap = excitations(eps0, C0, eri, K_const, nocc)
s_att, _, tda_att = excitations(eps1, C1, eri, eri, nocc)
assert abs(tda_gap[0] - tda0[0] - xi) < 1e-6
assert abs(tda_att[0] - tda0[0] + xi) < 1e-6
assert abs(s_gap[0] - s0[0]) > 0.5 * xi and abs(s_att[0] - s0[0]) > 0.5 * xi

# All charges interact through the periodic kernel up to r^2
cells = []
for L_nm in (2.0, 3.0, 4.0):
    L = L_nm / BOHR_NM
    const, quad = -madelung / L, 2 * np.pi / (3 * L**3)
    T = kernel_integrals(m, const, quad)
    _, eps, C = hartree_fock(m, periodic_core(m, const, quad), T, T)
    cells.append((L_nm, -const * EV, (eps[nocc] - eps[nocc - 1]) * EV - f0[2],
                  (excitations(eps, C, T, T, nocc)[0][0] - s0[0]) * EV))
    del T
slope_gap = np.log2(abs(cells[0][2] / cells[2][2]))
slope_exc = np.log2(abs(cells[0][3] / cells[2][3]))
assert abs(slope_gap - 1) < 0.2 and abs(slope_exc - 3) < 0.2
assert all(abs(c[3]) < 0.2 * abs(c[2]) for c in cells)

# Basis convergence
big = build_molecule({
    "Li": li + [[0, [0.01, 1.0]], [1, [0.012, 1.0]], [2, [0.15, 1.0]]],
    "F": fl + [[0, [0.03, 1.0]], [1, [0.03, 1.0]], [2, [0.2, 1.0]]]})
_, eps_b, C_b = hartree_fock(big, big["h"], big["eri"], big["eri"])
s_b, t_b, _ = excitations(eps_b, C_b, big["eri"], big["eri"], nocc)
gap_b = (eps_b[nocc] - eps_b[nocc - 1]) * EV

# Ring of spinless electrons with complex orbitals (energies in eV)
sites, hop, stagger, V0, phase, c_ring, kT = 8, 1.0, 2.0, 1.0, 0.3, 1.0, 1.0
idx = np.arange(sites)
h_ring = np.diag(stagger * (-1.0)**idx).astype(complex)
for j in idx:
    k = (j + 1) % sites
    h_ring[j, k] -= hop * np.exp(1j * phase)
    h_ring[k, j] -= hop * np.exp(-1j * phase)
gap_idx = np.abs(idx[:, None] - idx)
v_ring = V0 / (1 + np.minimum(gap_idx, sites - gap_idx))


def ring_fock(P, c):
    return h_ring + np.diag(v_ring @ np.diag(P)) - (v_ring + c) * P


def ring_state(c, temperature):
    P = np.eye(sites, dtype=complex) / 2
    for _ in range(3000):
        e, U = np.linalg.eigh(ring_fock(P, c))
        if temperature:
            count = lambda mu: expit((mu - e) / temperature).sum() - sites / 2
            f = expit((brentq(count, e[0] - 50, e[-1] + 50, xtol=1e-13) - e) / temperature)
        else:
            f = (idx < sites // 2).astype(float)
        new = (U * f) @ U.conj().T
        if np.abs(new - P).max() < 1e-11:
            return new, f
        P = (P + new) / 2
    raise RuntimeError("ring not converged")


def ring_generator(P, c):
    rate = lambda Q: ring_fock(Q, c) @ Q - Q @ ring_fock(Q, c)
    cols = []
    for k in range(sites**2):
        D = np.zeros(sites**2, complex)
        D[k] = 1
        D = D.reshape(sites, sites)
        cols.append(((rate(P + D) - rate(P - D)) / 2).ravel())
    return np.array(cols).T


Pc0, Pc1 = ring_state(0, 0)[0], ring_state(c_ring, 0)[0]
assert np.abs(Pc0.imag).max() > 1e-3
ring_change = np.abs(ring_generator(Pc0, 0) - ring_generator(Pc1, c_ring)).max()
assert ring_change < 1e-8
(Ph0, fh0), (Ph1, fh1) = ring_state(0, kT), ring_state(c_ring, kT)
fixed_change = np.abs(ring_generator(Ph0, 0) - ring_generator(Ph0, c_ring)).max()
assert fixed_change < 1e-10
top0 = np.linalg.eigvals(ring_generator(Ph0, 0)).real.max()
top1 = np.linalg.eigvals(ring_generator(Ph1, c_ring)).real.max()
assert abs(top1 - top0) > 1e-4

print(f"LiF bond length (chosen): {BOND_NM:.3f} nm; electrons: {2*nocc}")
print(f"Basis functions: {len(m['S'])} (def2-TZVP + diffuse s,p on F)")
print(f"Madelung number xi*L (atomic units): {madelung:.6f}")
print(f"Cell side: {L_main:.1f} nm; xi = {xi*EV:.4f} eV; C = -xi")
print("Constant in exchange only: value for C=0 | value for C=-xi")
for name, x, y in zip(("highest occupied level", "lowest empty level", "orbital gap",
                       "direct attraction (ii|aa)_x"), f0, f1):
    print(f"  {name}: {x:.4f} | {y:.4f} eV")
print(f"  gap minus attraction: {f0[2]-f0[3]:.4f} | {f1[2]-f1[3]:.4f} eV")
print(f"  lowest singlet TDHF: {s0[0]*EV:.4f} | {s1[0]*EV:.4f} eV")
print(f"  lowest triplet TDHF: {t0[0]*EV:.4f} | {t1[0]*EV:.4f} eV")
print(f"  lowest singlet Tamm-Dancoff: {tda0[0]*EV:.4f} | {tda1[0]*EV:.4f} eV")
print(f"  total energy change: {(E1-E0)*EV:.4f} eV; xi*N/2 = {xi*nocc*EV:.4f} eV")
print(f"  largest change of any excitation: {max_change:.1e} eV")
print("Constant repaired in one place only, lowest singlet:")
print(f"  gap repaired, attraction not: TDHF {s_gap[0]*EV:.4f}, Tamm-Dancoff {tda_gap[0]*EV:.4f} eV")
print(f"  attraction repaired, gap not: TDHF {s_att[0]*EV:.4f}, Tamm-Dancoff {tda_att[0]*EV:.4f} eV")
print("All charges with periodic kernel to r^2, errors against isolated molecule:")
for c in cells:
    print(f"  L={c[0]:.0f} nm: xi {c[1]:.4f} eV, gap error {c[2]:.4f} eV, singlet error {1000*c[3]:.3f} meV")
print(f"  decay power from 2 to 4 nm: gap {slope_gap:.3f}, singlet {slope_exc:.3f}")
print(f"Kernel beyond 1/r - xi at r={r_test} nm along a cell edge, L=2 nm:")
print(f"  Ewald {exact_rest*to_mev:.2f} meV, r^2 term {quad_rest*to_mev:.2f} meV")
print(f"Larger basis ({len(big['S'])} functions), shifts:")
print(f"  gap {gap_b-f0[2]:.4f} eV, singlet {(s_b[0]-s0[0])*EV:.4f} eV, triplet {(t_b[0]-t0[0])*EV:.4f} eV")
print(f"Minimal basis, A/B formula against equation of motion: {motion_error:.1e} eV")
print(f"Ring: {sites} sites, {sites//2} electrons, hopping {hop} eV, stagger +-{stagger} eV")
print(f"  interaction {V0}/(1+d) eV, hopping phase {phase} rad, C = {c_ring} eV")
print(f"  zero temperature, change of linearised motion: {ring_change:.1e} eV")
print(f"  kT = {kT} eV, change at fixed density matrix: {fixed_change:.1e} eV")
print(f"  electrons in upper half of levels: C=0 {fh0[sites//2:].sum():.4f}, C=1 eV {fh1[sites//2:].sum():.4f}")
print(f"  highest frequency, reoccupied: C=0 {top0:.4f} eV, C=1 eV {top1:.4f} eV")
print("verified")
```

It prints:

```
LiF bond length (chosen): 0.156 nm; electrons: 12
Basis functions: 49 (def2-TZVP + diffuse s,p on F)
Madelung number xi*L (atomic units): 2.837297
Cell side: 2.0 nm; xi = 2.0428 eV; C = -xi
Constant in exchange only: value for C=0 | value for C=-xi
  highest occupied level: -12.9230 | -10.8802 eV
  lowest empty level: 0.0178 | 0.0178 eV
  orbital gap: 12.9408 | 10.8980 eV
  direct attraction (ii|aa)_x: 4.3539 | 2.3111 eV
  gap minus attraction: 8.5869 | 8.5869 eV
  lowest singlet TDHF: 8.1576 | 8.1576 eV
  lowest triplet TDHF: 7.9831 | 7.9831 eV
  lowest singlet Tamm-Dancoff: 8.1627 | 8.1627 eV
  total energy change: 12.2568 eV; xi*N/2 = 12.2568 eV
  largest change of any excitation: 7.4e-08 eV
Constant repaired in one place only, lowest singlet:
  gap repaired, attraction not: TDHF 10.2009, Tamm-Dancoff 10.2055 eV
  attraction repaired, gap not: TDHF 6.1141, Tamm-Dancoff 6.1199 eV
All charges with periodic kernel to r^2, errors against isolated molecule:
  L=2 nm: xi 2.0428 eV, gap error -2.0088 eV, singlet error -11.427 meV
  L=3 nm: xi 1.3619 eV, gap error -1.3518 eV, singlet error -3.373 meV
  L=4 nm: xi 1.0214 eV, gap error -1.0172 eV, singlet error -1.422 meV
  decay power from 2 to 4 nm: gap 0.982, singlet 3.007
Kernel beyond 1/r - xi at r=0.3 nm along a cell edge, L=2 nm:
  Ewald 35.07 meV, r^2 term 33.93 meV
Larger basis (67 functions), shifts:
  gap -0.2570 eV, singlet 0.0532 eV, triplet 0.0469 eV
Minimal basis, A/B formula against equation of motion: 1.3e-07 eV
Ring: 8 sites, 4 electrons, hopping 1.0 eV, stagger +-2.0 eV
  interaction 1.0/(1+d) eV, hopping phase 0.3 rad, C = 1.0 eV
  zero temperature, change of linearised motion: 1.3e-12 eV
  kT = 1.0 eV, change at fixed density matrix: 8.9e-16 eV
  electrons in upper half of levels: C=0 0.2639, C=1 eV 0.1697
  highest frequency, reoccupied: C=0 5.7625 eV, C=1 eV 5.7760 eV
verified
```
